# Two derivations of the Child-Langmuir law for an ion sheath: a program that tests the result

```python
"""Child-Langmuir law for a collisionless sheath of cold positive ions:
    J = (4/9) eps0 sqrt(2 e / M) V**1.5 / s**2
J: ion current density, V: voltage from sheath edge to wall, s: thickness,
M: ion mass. U(x) is minus the potential, zero at the edge x = 0.
The law is tested against direct integration of Poisson's equation.
The example is a bias pulse on a wafer covered by an SiO2 film.
SI units are used inside; electron temperature and energies are in volts/eV.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e, eps0, hbar, m_e = c.e, c.epsilon_0, c.hbar, c.m_e


def law_current(V, s, M):
    return 4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / s**2


def law_thickness(V, J, M):
    return np.sqrt(4 / 9 * eps0 * np.sqrt(2 * e / M) * V**1.5 / J)


def integrate_sheath(J, V, M, entry=1e-6, edge_field=0.0):
    """Integrate U, field and ion travel time from the edge until U = V."""
    def slope(x, y):
        speed = np.sqrt(2 * e * (y[0] + entry) / M)
        return [y[1], J / (eps0 * speed), 1 / speed]

    def wall(x, y):
        return y[0] - V
    wall.terminal = True
    run = solve_ivp(slope, (0, 0.2), [0, edge_field, 0], method="DOP853",
                    events=wall, dense_output=True, first_step=1e-12,
                    rtol=1e-9, atol=[1e-12, 1e-6, 1e-18])
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0], run.sol


# Example inputs: round model values and rough typical material values
V, J, M = 200.0, 10.0, 40 * c.atomic_mass
Te, pressure, T_gas = 3.0, 5e-3 * c.torr, 300.0
cross_section = 5e-19
film, kappa = 100e-9, 3.9
barrier, mass_ratio, breakdown = 3.2, 0.42, 1e9

# The law against Poisson's equation, for several currents, voltages, masses
cases = [(J, V, M), (J, 4 * V, M), (4 * J, V, M), (3.0, 500.0, 2.5 * M)]
numeric_s = []
worst = 0.0
for J_i, V_i, M_i in cases:
    s_i = integrate_sheath(J_i, V_i, M_i)[0]
    numeric_s.append(s_i)
    worst = max(worst, abs(law_current(V_i, s_i, M_i) / J_i - 1))
assert worst < 1e-3  # small residual from the finite numerical entry energy
power_V = np.log(numeric_s[1] / numeric_s[0]) / np.log(4)
power_J = -np.log(numeric_s[2] / numeric_s[0]) / np.log(4)
exponent_V, exponent_s = power_V / power_J, -1 / power_J
assert abs(exponent_V - 1.5) < 1e-3 and abs(exponent_s + 2) < 1e-3

# Profile, wall field, transit time
s = law_thickness(V, J, M)
s_num, wall_state, profile = integrate_sheath(J, V, M)
u_wall = np.sqrt(2 * e * V / M)
wall_field = 4 * V / (3 * s)
transit = 3 * s / u_wall
U_half = V * 0.5 ** (4 / 3)
assert abs(profile(s_num / 2)[0] / U_half - 1) < 1e-3
assert abs(wall_state[1] / wall_field - 1) < 1e-3
assert abs(wall_state[2] / transit - 1) < 1e-3

# A nonzero edge field breaks the law: same J and V, thinner sheath
s_field = integrate_sheath(J, V, M, edge_field=0.2 * wall_field)[0]
assert s_field < 0.99 * s

# Finite entry energy: closed form against direct integration
u_bohm = np.sqrt(e * Te / M)
n0 = J / (e * u_bohm)
U0 = Te / 2
K = J / eps0 * np.sqrt(M / (2 * e))
a, b = np.sqrt(U0), np.sqrt(V + U0)
s_entry = (2 / 3 * (b - a)**1.5 + 2 * a * np.sqrt(b - a)) / np.sqrt(K)
assert abs(integrate_sheath(J, V, M, entry=U0)[0] / s_entry - 1) < 1e-5

# Place where the model ion density equals the plasma edge density
x_equal = s * (U0 / V)**0.75
speed_there = np.sqrt(2 * e * profile(x_equal)[0] / M)
assert abs(J / (e * speed_there) / n0 - 1) < 5e-3

# Boltzmann electrons restored; thickness counted from U = Te to the wall
debye = np.sqrt(eps0 * Te / (e * n0))


def thickness_with_electrons(eta_wall):
    def integrand(y):
        eta = np.exp(y)
        return eta / np.sqrt(2 * (np.sqrt(1 + 2 * eta) - 2 + np.exp(-eta)))
    return quad(integrand, 0, np.log(eta_wall), limit=200)[0]


def at_one(x, y):
    return y[0] - 1


def at_wall(x, y):
    return y[0] - V / Te


at_wall.terminal = True
start = 1e-3
run = solve_ivp(lambda x, y: [y[1], 1 / np.sqrt(1 + 2 * y[0]) - np.exp(-y[0])],
                (0, 500), [start, np.sqrt(2 / 3) * start**1.5],
                method="DOP853", events=[at_one, at_wall],
                rtol=1e-10, atol=1e-13)
direct = run.t_events[1][0] - run.t_events[0][0]
s_full = thickness_with_electrons(V / Te) * debye
assert abs(direct * debye / s_full - 1) < 1e-4
voltage_ratios = [V / Te, 1e3, 1e5]
thickness_ratios = [thickness_with_electrons(r) * debye
                    / law_thickness(r * Te, J, M) for r in voltage_ratios]
assert thickness_ratios[0] > thickness_ratios[1] > thickness_ratios[2] > 1
assert thickness_ratios[2] < 1.01

# Collisions and ion temperature
free_path = c.k * T_gas / (pressure * cross_section)
collided = 1 - np.exp(-s / free_path)
thermal = c.k * T_gas / e

# Film charging at the ion current fixed by the plasma
film_start = eps0 * wall_field * film / (kappa * eps0)
time_one_percent = 0.01 * V * kappa * eps0 / (film * J)
fill_time = s / u_bohm
assert max(transit, fill_time) < 0.1 * time_one_percent


def tunnel_exponent(W, field):
    """Triangular barrier of height W in eV."""
    return (4 * np.sqrt(2 * mass_ratio * m_e) * (W * e)**1.5
            / (3 * hbar * e * field))


def tunnel_current(field):
    """Zero-temperature electron gas; depth is energy below Fermi level."""
    total = quad(lambda depth: depth * np.exp(
        -tunnel_exponent(barrier + depth, field)), 0, 3, epsabs=0)[0]
    return e**3 * m_e / (2 * np.pi**2 * hbar**3) * total


width = barrier / breakdown
action = quad(lambda x: 2 / hbar * np.sqrt(
    2 * mass_ratio * m_e * e * max(barrier - breakdown * x * 1e-9, 0)) * 1e-9,
    0, width * 1e9)[0]
assert abs(action / tunnel_exponent(barrier, breakdown) - 1) < 1e-6
balance = brentq(lambda field: tunnel_current(field) / J - 1, 5e8, 1.5e9)
field_90 = 0.9 * balance
time_90 = kappa * eps0 * field_90 / J
time_leaky = quad(lambda field: kappa * eps0 / (J - tunnel_current(field)),
                  1e8, field_90)[0] + kappa * eps0 * 1e8 / J
assert abs(time_leaky / time_90 - 1) < 0.01  # leakage is late and abrupt
V_late = V - field_90 * film
assert V_late > 10 * Te
s_late = law_thickness(V_late, J, M)
mean_speed = np.sqrt(8 * e * Te / (np.pi * m_e))
electron_ratio = mean_speed / (4 * u_bohm) * np.exp(-V_late / Te)
assert electron_ratio < 1e-6

print(f"Sheath voltage: {V:.0f} V")
print(f"Ion current density: {J / 10:.2f} mA/cm2")
print(f"Ion mass: {M / c.atomic_mass:.0f} u")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Gas pressure: {pressure / c.torr * 1e3:.1f} mTorr")
print(f"Gas temperature: {T_gas:.0f} K")
print(f"Rough collision cross-section: {cross_section * 1e4:.1e} cm2")
print(f"Largest law deviation in 4 Poisson runs: {worst:.1e} (ratio)")
print(f"Voltage exponent from Poisson runs: {exponent_V:.4f}")
print(f"Thickness exponent from Poisson runs: {exponent_s:.4f}")
print(f"Factor sqrt(2e/M): {np.sqrt(2 * e / M):.1f} m/s per sqrt(V)")
print(f"Sheath thickness, law: {s * 1e3:.3f} mm")
print(f"Sheath thickness, Poisson run: {s_num * 1e3:.3f} mm")
print(f"Voltage from edge to mid-sheath: {U_half:.1f} V")
print(f"Field at wall: {wall_field / 100:.0f} V/cm")
print(f"Ion speed at wall: {u_wall / 1e3:.2f} km/s")
print(f"Ion transit time: {transit * 1e6:.3f} us")
print(f"Thickness, edge field 20% of law wall field: {s_field * 1e3:.3f} mm")
print(f"Bohm speed: {u_bohm / 1e3:.3f} km/s")
print(f"Ion entry energy at Bohm speed: {U0:.2f} eV")
print(f"Plasma density at edge: {n0 / 1e6:.2e} cm-3")
print(f"Debye length: {debye * 1e3:.4f} mm")
print(f"Model density exceeds edge density below x = {x_equal * 1e3:.3f} mm")
print(f"Thickness with entry energy only: {s_entry * 1e3:.3f} mm")
print(f"Thickness with entry and electrons: {s_full * 1e3:.3f} mm")
for r, q in zip(voltage_ratios, thickness_ratios):
    print(f"Thickness ratio full/law at V/Te = {r:.1f}: {q:.4f}")
print(f"Ion mean free path: {free_path * 1e3:.1f} mm")
print(f"Fraction of ions colliding in sheath: {100 * collided:.1f} %")
print(f"Thermal energy kT at gas temperature: {thermal:.4f} eV")
print(f"SiO2 film thickness: {film * 1e9:.0f} nm")
print(f"Rough SiO2 relative permittivity: {kappa:.1f}")
print(f"Initial film voltage: {film_start * 1e3:.2f} mV")
print(f"Initial film field: {film_start / film / 1e8:.2e} MV/cm")
print(f"Sheath filling time s/Bohm speed: {fill_time * 1e6:.2f} us")
print(f"Time to charge film by 1% of V: {time_one_percent * 1e6:.1f} us")
print(f"Rough SiO2 barrier: {barrier:.1f} eV")
print(f"Rough tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"Rough SiO2 breakdown field: {breakdown / 1e8:.0f} MV/cm")
print(f"Tunnel exponent at breakdown field: {action:.1f}")
print(f"Tunnel current there: {tunnel_current(breakdown) / 10:.2f} mA/cm2")
print(f"Field where tunnelling balances ions: {balance / 1e8:.2f} MV/cm")
print(f"90% of balance field: {field_90 / 1e8:.2f} MV/cm")
print(f"Time to 90%, no leakage: {time_90 * 1e3:.3f} ms")
print(f"Time to 90%, with tunnelling: {time_leaky * 1e3:.3f} ms")
print(f"Film voltage at 90%: {field_90 * film:.1f} V")
print(f"Sheath voltage left at 90%: {V_late:.1f} V")
print(f"Sheath thickness at 90%, law: {s_late * 1e3:.3f} mm")
print(f"Plasma electron/ion current at 90%: {electron_ratio:.1e} (ratio)")
print("checks complete")
```

Printed output:

```
Sheath voltage: 200 V
Ion current density: 1.00 mA/cm2
Ion mass: 40 u
Electron temperature: 3.0 eV
Gas pressure: 5.0 mTorr
Gas temperature: 300 K
Rough collision cross-section: 5.0e-15 cm2
Largest law deviation in 4 Poisson runs: 2.1e-04 (ratio)
Voltage exponent from Poisson runs: 1.4999
Thickness exponent from Poisson runs: -2.0000
Factor sqrt(2e/M): 2196.4 m/s per sqrt(V)
Sheath thickness, law: 1.564 mm
Sheath thickness, Poisson run: 1.564 mm
Voltage from edge to mid-sheath: 79.4 V
Field at wall: 1706 V/cm
Ion speed at wall: 31.06 km/s
Ion transit time: 0.151 us
Thickness, edge field 20% of law wall field: 1.492 mm
Bohm speed: 2.690 km/s
Ion entry energy at Bohm speed: 1.50 eV
Plasma density at edge: 2.32e+10 cm-3
Debye length: 0.0845 mm
Model density exceeds edge density below x = 0.040 mm
Thickness with entry energy only: 1.762 mm
Thickness with entry and electrons: 1.924 mm
Thickness ratio full/law at V/Te = 66.7: 1.2307
Thickness ratio full/law at V/Te = 1000.0: 1.0652
Thickness ratio full/law at V/Te = 100000.0: 1.0067
Ion mean free path: 12.4 mm
Fraction of ions colliding in sheath: 11.8 %
Thermal energy kT at gas temperature: 0.0259 eV
SiO2 film thickness: 100 nm
Rough SiO2 relative permittivity: 3.9
Initial film voltage: 4.37 mV
Initial film field: 4.37e-04 MV/cm
Sheath filling time s/Bohm speed: 0.58 us
Time to charge film by 1% of V: 69.1 us
Rough SiO2 barrier: 3.2 eV
Rough tunnelling mass: 0.42 electron masses
Rough SiO2 breakdown field: 10 MV/cm
Tunnel exponent at breakdown field: 25.3
Tunnel current there: 1.09 mA/cm2
Field where tunnelling balances ions: 9.97 MV/cm
90% of balance field: 8.97 MV/cm
Time to 90%, no leakage: 3.098 ms
Time to 90%, with tunnelling: 3.103 ms
Film voltage at 90%: 89.7 V
Sheath voltage left at 90%: 110.3 V
Sheath thickness at 90%, law: 1.001 mm
Plasma electron/ion current at 90%: 1.2e-14 (ratio)
checks complete
```
